# Maxwell–Wagner relaxation of a two-layer gate stack

## Problem

A model gate stack has 1 nm of SiO₂ (layer 1) under 3 nm of HfO₂ (layer 2), between two planar metal electrodes. The permittivities and conductivities are assumed model parameters.

| Quantity | Layer 1 (SiO₂) | Layer 2 (HfO₂) |
|---|---|---|
| Thickness $d_i$ | 1 nm | 3 nm |
| Relative permittivity $\varepsilon_i/\varepsilon_0$ (assumed) | 4 | 20 |
| Conductivity $\sigma_i$ (assumed) | 10⁻¹² S/m | 10⁻¹⁰ S/m |

The bottom electrode, next to layer 1, is held at $V$ = 0.5 V relative to the top electrode. The interface is uncharged when the voltage is switched on.

Find

- (a) the relaxation time $\tau$ and the frequency at which the Debye part of the loss peaks;
- (b) the high-frequency permittivity $\varepsilon_\infty$, the relaxation strength $\Delta\varepsilon$ and the dc conductivity of the stack;
- (c) the steady fields and the steady interface charge per area, with its sign;
- (d) after the charged stack is short-circuited: the time in which the interface charge falls to 1/10, and the charge per area that the external circuit carries during the slow decay.

## Premises and conventions

- Each layer is uniform and ohmic, with constant $\varepsilon_i$ and $\sigma_i>0$. Fields are one-dimensional.
- The electrodes and leads drop no voltage.
- $\varepsilon_i$ is the absolute permittivity, in F/m.
- $x$ points from the bottom electrode to the top one. Fields and currents along $+x$ are positive, so $V=E_1d_1+E_2d_2$.
- Time factor $e^{+i\omega t}$, $s=i\omega$, and $\varepsilon^*=\varepsilon'-i\varepsilon''$.

Abbreviations, with $d=d_1+d_2$:

$$A=\varepsilon_1d_2+\varepsilon_2d_1,\qquad B=\sigma_1d_2+\sigma_2d_1,\qquad K=\varepsilon_2\sigma_1-\varepsilon_1\sigma_2 .$$

Values:

- $A$ = (4 × 3 nm + 20 × 1 nm) $\varepsilon_0$ = 2.83 × 10⁻¹⁹ F
- $B$ = 10⁻¹² S/m × 3 nm + 10⁻¹⁰ S/m × 1 nm = 1.03 × 10⁻¹⁹ S
- $K$ = (20 × 10⁻¹² S/m − 4 × 10⁻¹⁰ S/m) $\varepsilon_0$ = −3.36 × 10⁻²¹ F S/m²

## Solution

### Response of the stack

The total current density (conduction plus displacement) is the same in both layers:

$$J=(\sigma_1+s\varepsilon_1)E_1=(\sigma_2+s\varepsilon_2)E_2 .$$

Insert the fields into $V=E_1d_1+E_2d_2$ and define $y=Jd/V$:

$$y(s)=\frac{d\,(\sigma_1+s\varepsilon_1)(\sigma_2+s\varepsilon_2)}{B+sA}.$$

The definitions give $\sigma_1A-\varepsilon_1B=d_1K$ and $\sigma_2A-\varepsilon_2B=-d_2K$. Hence

$$A(\sigma_1+s\varepsilon_1)=\varepsilon_1(B+sA)+d_1K,$$
$$A(\sigma_2+s\varepsilon_2)=\varepsilon_2(B+sA)-d_2K .$$

Multiply the two lines and divide by $A^2(B+sA)$:

$$y=\frac{d}{A^2}\left[\varepsilon_1\varepsilon_2(B+sA)+K(\varepsilon_2d_1-\varepsilon_1d_2)-\frac{d_1d_2K^2}{B+sA}\right].$$

With $\tau=A/B$, the last fraction splits by

$$-\frac{1}{B+sA}=-\frac1B+\frac{A}{B^2}\,\frac{s}{1+s\tau}.$$

Collect the term linear in $s$, the Debye term and the constant. The constant equals $y(0)$. Dividing by $s=i\omega$ gives

$$\varepsilon^*(\omega)=\frac{y}{i\omega}=\varepsilon_\infty+\frac{\Delta\varepsilon}{1+i\omega\tau}+\frac{\sigma_{dc}}{i\omega},$$

$$\tau=\frac AB,\quad \varepsilon_\infty=\frac{d\,\varepsilon_1\varepsilon_2}{A},\quad \Delta\varepsilon=\frac{d\,d_1d_2K^2}{AB^2},\quad \sigma_{dc}=\frac{d\,\sigma_1\sigma_2}{B}.$$

The stack therefore shows one Debye process plus dc conduction. The Debye process vanishes when $K=0$, that is, when $\varepsilon_1/\sigma_1=\varepsilon_2/\sigma_2$.

### (a) Relaxation time

$\tau$ = (2.83 × 10⁻¹⁹ F)/(1.03 × 10⁻¹⁹ S) = **2.75 s**, since the unit F/S is the second.

The Debye part of the loss is $\Delta\varepsilon\,\omega\tau/(1+\omega^2\tau^2)$. Its derivative with respect to $\omega\tau$ vanishes at $\omega\tau=1$, so the peak lies at

$f=1/(2\pi\tau)$ = **0.0579 Hz**.

### (b) Permittivities and dc conductivity

- $\varepsilon_\infty/\varepsilon_0$ = (4.0 nm × 4 × 20)/(32.0 nm) = **10.0**
- Units of $\Delta\varepsilon$: m³ (F S/m²)²/(F S²) = F/m. Value: $\Delta\varepsilon$ = 4.52 × 10⁻¹¹ F/m, or $\Delta\varepsilon/\varepsilon_0$ = **5.10**
- $\sigma_{dc}$ = (4.0 nm × 10⁻¹² S/m × 10⁻¹⁰ S/m)/(1.03 × 10⁻¹⁹ S) = **3.88 × 10⁻¹² S/m**

Below the relaxation, the real part of the permittivity tends to $\varepsilon_\infty+\Delta\varepsilon$ = 15.1 $\varepsilon_0$.

### (c) Steady fields and interface charge

Gauss's law at the interface gives the charge per area $Q=\varepsilon_2E_2-\varepsilon_1E_1$. Together with $V=E_1d_1+E_2d_2$:

$$E_1=\frac{\varepsilon_2V-d_2Q}{A},\qquad E_2=\frac{\varepsilon_1V+d_1Q}{A}.$$

Charge conservation at the interface then reads

$$\frac{dQ}{dt}=\sigma_1E_1-\sigma_2E_2=\frac{KV-BQ}{A}.$$

With $Q(0)=0$ the solution is

$$Q(t)=Q_\infty\left(1-e^{-t/\tau}\right),\qquad Q_\infty=\frac{KV}{B}.$$

The charge builds up with the same $\tau$ as in (a). Inserting $Q_\infty$ into the fields gives $E_1=\sigma_2V/B$ and $E_2=\sigma_1V/B$:

- $E_1$ = (10⁻¹⁰ S/m × 0.5 V)/(1.03 × 10⁻¹⁹ S) = **0.485 V/nm**
- $E_2$ = (10⁻¹² S/m × 0.5 V)/(1.03 × 10⁻¹⁹ S) = **0.00485 V/nm**
- $Q_\infty$ = (−3.36 × 10⁻²¹ F S/m² × 0.5 V)/(1.03 × 10⁻¹⁹ S) = **−0.0163 C/m²**

The charge is negative because $K<0$: at equal current, the less conducting layer 1 takes the larger field, and here $\varepsilon_1E_1>\varepsilon_2E_2$. In elementary charges, $|Q_\infty|/e$ = 1.02 × 10¹³ cm⁻².

### (d) Short circuit after full charging

Reset $t=0$ to the moment of the short. The voltage jumps to zero while $Q$ keeps its value. $E_1$ jumps by $-\varepsilon_2V/A$, so a prompt charge per area $\varepsilon_1\varepsilon_2V/A=\varepsilon_\infty V/d$ flows back at once.

Afterwards $V=0$ in the rate equation, and $Q=Q_\infty e^{-t/\tau}$. The charge falls to 1/10 after

$t_{10}=\tau\ln 10$ = **6.33 s**.

During this decay $E_1=-d_2Q/A$ and $dE_1/dt=-E_1/\tau$. The external current density is

$$J=\sigma_1E_1+\varepsilon_1\frac{dE_1}{dt}=\left(\sigma_1-\frac{\varepsilon_1}{\tau}\right)E_1=-\frac{d_1d_2K}{A^2}\,Q .$$

Integrate from $0$ to $\infty$, using $\int_0^\infty Q\,dt=\tau Q_\infty$:

$$\int_0^\infty J\,dt=-\frac{d_1d_2K^2V}{AB^2}=-\frac{\Delta\varepsilon\,V}{d}.$$

The magnitude is (4.52 × 10⁻¹¹ F/m × 0.5 V)/(4.0 nm) = **0.00565 C/m²**. The minus sign means that the current runs opposite to the charging current.

The slow charge is $\Delta\varepsilon/\varepsilon_\infty$ = 0.510 times the prompt charge. It is $d_1d_2|K|/(AB)$ = 0.346 times $|Q_\infty|$.